# Spurious Interface-Trap Density from a Doping Error in the Terman Method: verification in Python

```python
# Result under test: a trap-free high-frequency MOS curve (p-type, doping N),
# analysed by the Terman method with assumed doping N' = r N, gives in depletion
#     D = (1/r - 1) (Cox + Cs) / q      [1/(cm^2 eV)]
# with a smaller factor near flat band and a strong deviation near inversion.
# Symbols: psi surface potential (V), u = psi/phit, phit = kT/q,
# Cox oxide capacitance, Cs high-frequency semiconductor capacitance (F/cm^2),
# Clf static semiconductor capacitance, V gate voltage counted from flat band.
# Minority carriers follow the dc bias but are immobile at the ac frequency.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = sc.e
T = 300.0
phit = sc.k * T / q
eps0 = sc.epsilon_0 / 100.0            # F/cm
K_S, K_OX = 11.7, 3.9                  # rough relative permittivities
eps_s, eps_ox = K_S * eps0, K_OX * eps0
GAP, NI = 1.12, 1.0e10                 # eV, 1/cm^3 (rough)
N_TRUE = 1.0e17                        # 1/cm^3
T_OX = 10.0e-7                         # cm
cox = eps_ox / T_OX
V_LOW, V_HIGH = -2.0, 4.0              # sweep limits from flat band, V


def carrier_term(u):
    """exp(-u) + u - 1, with a series where subtraction loses digits."""
    u = np.asarray(u, dtype=float)
    series = u * u * (1/2 - u/6 + u**2/24 - u**3/120 + u**4/720)
    return np.where(np.abs(u) < 0.02, series, np.expm1(-u) + u)


class Semiconductor:
    def __init__(self, doping):
        self.doping = doping
        self.debye = np.sqrt(eps_s * phit / (q * doping))
        self.a = (NI / doping)**2
        self.phi_f = phit * np.log(doping / NI)
        start = -np.expm1(-2.0) / self.field(2.0)
        self.riccati = solve_ivp(
            lambda u, y: (np.exp(-u) - y * y) / self.field(u),
            (2.0, 60.0), [float(start)], method="DOP853", rtol=1e-11,
            atol=1e-13, max_step=0.5, dense_output=True).sol

    def field(self, u):
        """Surface field in units of phit / Debye length."""
        total = carrier_term(u) + self.a * carrier_term(-np.asarray(u))
        return np.sign(u) * np.sqrt(2 * total)

    def charge(self, psi):
        return eps_s * phit / self.debye * self.field(psi / phit)

    def gate_voltage(self, psi, c_oxide):
        return psi + self.charge(psi) / c_oxide

    def c_static(self, psi):
        u = psi / phit
        rate = -np.expm1(-u) + self.a * np.expm1(u)
        return eps_s / self.debye * rate / self.field(u)

    def c_hf(self, psi):
        u = np.atleast_1d(np.asarray(psi, dtype=float)) / phit
        safe = np.where(np.abs(u) < 1e-7, 1e-7, u)
        y = -np.expm1(-safe) / self.field(safe)
        deep = u > 2.0
        if deep.any():
            y[deep] = self.riccati(u[deep])[0]
        return eps_s / self.debye * y

    def c_hf_slope(self, psi):
        u = psi / phit
        y = self.c_hf(psi) * self.debye / eps_s
        return eps_s / self.debye / phit * (np.exp(-u) - y*y) / self.field(u)

    def psi_from_c(self, cs, top=1.05):
        """Invert the monotone Cs(psi) by bisection; nan if out of reach."""
        cs = np.atleast_1d(cs)
        low, high = np.full(cs.shape, -0.3), np.full(cs.shape, top)
        for _ in range(56):
            mid = 0.5 * (low + high)
            above = self.c_hf(mid) > cs
            low, high = np.where(above, mid, low), np.where(above, high, mid)
        return np.where(cs < self.c_hf(top)[0], np.nan, 0.5 * (low + high))

    def energy(self, psi):
        return GAP / 2 + psi - self.phi_f

    def psi_at_energy(self, energy):
        return energy - GAP / 2 + self.phi_f


def series_c(cs, c_oxide):
    return 1 / (1 / c_oxide + 1 / cs)


def terman(v, c, model, c_oxide):
    """Apparent trap density as a function of the assigned potential."""
    cs = 1 / (1 / c - 1 / c_oxide)
    psi = model.psi_from_c(cs)
    ok = np.isfinite(psi)
    shift = v[ok] - model.gate_voltage(psi[ok], c_oxide)
    slope = CubicSpline(psi[ok], shift).derivative()
    return (lambda p: c_oxide / q * slope(p)), psi[ok][-1]


def finite_difference(model, u_surface):
    """Solve Poisson and ac equations on a grid; lengths in Debye lengths.
    Returns field, Y for immobile minority carriers, and Y when their total
    number is fixed but they may move within the layer."""
    cells, length = 12000, 18.0
    h = length / cells
    x = h * np.arange(cells + 1)
    u = u_surface * np.clip(1 - x / np.sqrt(2 * u_surface), 0, None)**2

    def solve(diagonal, rhs):
        band = np.full((3, cells - 1), 1 / h**2)
        band[1] = -2 / h**2 - diagonal
        return solve_banded((1, 1), band, rhs)

    def source(w):
        return -np.expm1(-w) + model.a * np.expm1(w)

    for _ in range(150):
        inner = u[1:-1]
        residual = (u[:-2] - 2 * inner + u[2:]) / h**2 - source(inner)
        step = solve(np.exp(-inner) + model.a * np.exp(inner), -residual)
        u[1:-1] += np.clip(step, -2, 2)
        if np.max(np.abs(step)) < 1e-7:
            break
    assert np.max(np.abs(step)) < 1e-7
    field = (u[0] - u[1]) / h + h / 2 * source(u[0])
    p, n = np.exp(-u), model.a * np.exp(u)
    edge = np.zeros(cells - 1)
    edge[0] = -1 / h**2
    frozen = solve(p[1:-1], edge)
    y_frozen = (1 - frozen[0]) / h + h / 2 * p[0]
    part_a = solve((p + n)[1:-1], edge)
    part_b = solve((p + n)[1:-1], -n[1:-1])
    sum_a = n[0] / 2 + np.sum(n[1:-1] * part_a)
    sum_b = -n[0] / 2 + np.sum(n[1:-1] * (part_b - 1))
    level = -sum_a / sum_b
    first = part_a[0] + level * part_b[0]
    y_moving = (1 - first) / h + h / 2 * (p[0] + n[0] * (1 - level))
    return field, y_frozen, y_moving


truth = Semiconductor(N_TRUE)
models = {1.1: Semiconductor(1.1 * N_TRUE), 0.9: Semiconductor(0.9 * N_TRUE)}
psi_low, psi_high = [brentq(lambda s: float(truth.gate_voltage(s, cox)) - v,
                            -0.3, 1.2) for v in (V_LOW, V_HIGH)]
psi_true = np.linspace(psi_low, psi_high, 1500)
v_meas = truth.gate_voltage(psi_true, cox)
c_meas = series_c(truth.c_hf(psi_true), cox)

# Electrostatics and ac response against a direct grid solution
moving_change = []
for psi_test in (2 * truth.phi_f, psi_high):
    f_grid, y_grid, y_move = finite_difference(truth, psi_test / phit)
    cs_here = truth.c_hf(psi_test)[0]
    assert abs(f_grid / truth.field(psi_test / phit) - 1) < 2e-3
    assert abs(y_grid * eps_s / truth.debye / cs_here - 1) < 1e-3
    c_move = series_c(y_move * eps_s / truth.debye, cox)
    moving_change.append(100 * (c_move / series_c(cs_here, cox) - 1))

# Controls: correct doping gives no traps, and a planted density is recovered
right, _ = terman(v_meas, c_meas, truth, cox)
control = np.max(np.abs(right(np.linspace(-0.1, 0.9, 50))))
assert control < 2e7
D_PLANTED = 1.0e11
v_planted = v_meas + q * D_PLANTED * psi_true / cox
planted, _ = terman(v_planted, c_meas, truth, cox)
assert abs(planted(truth.phi_f) / D_PLANTED - 1) < 1e-3


def depletion_law(model, psi, c_oxide):
    cs = np.sqrt(q * eps_s * model.doping / (2 * (psi - phit)))
    return (N_TRUE / model.doping - 1) * (c_oxide + cs) / q


energies = np.array([0.05, 0.20, 0.30, 0.40, 0.56, 0.70, 0.80, 0.90, 0.95])
apparent, last_psi, midgap = {}, {}, {}
for r, model in models.items():
    apparent[r], last_psi[r] = terman(v_meas, c_meas, model, cox)
    # general identity, using slopes of the two high-frequency curves
    p_model = model.psi_at_energy(energies)
    p_true = truth.psi_from_c(model.c_hf(p_model))
    ratio = model.c_hf_slope(p_model) / truth.c_hf_slope(p_true)
    identity = (ratio * (cox + truth.c_static(p_true))
                - cox - model.c_static(p_model)) / q
    assert np.allclose(apparent[r](p_model), identity, rtol=1e-3, atol=1e7)
    # depletion law over the middle of the gap
    p_mid = model.psi_at_energy(np.linspace(0.45, 0.72, 20))
    assert np.allclose(apparent[r](p_mid), depletion_law(model, p_mid, cox),
                       rtol=1e-2)
    midgap[r] = float(apparent[r](model.phi_f))
    assert abs(midgap[r] / depletion_law(model, model.phi_f, cox) - 1) < 1e-3

# Dependence on oxide thickness
cox_thick = cox / 2
thick, _ = terman(truth.gate_voltage(psi_true, cox_thick),
                  series_c(truth.c_hf(psi_true), cox_thick),
                  models[1.1], cox_thick)
d_thick = float(thick(models[1.1].phi_f))
assert abs(d_thick / depletion_law(models[1.1], models[1.1].phi_f, cox_thick)
           - 1) < 1e-3

# Small doping error: factor at flat band and in accumulation
near = Semiconductor(1.001 * N_TRUE)
small, _ = terman(v_meas, c_meas, near, cox)
factors = [float(small(p) * q / (cox + near.c_hf(p)[0]) / (1/1.001 - 1))
           for p in (0.0, -5 * phit)]
assert abs(factors[0] - 0.25) < 2e-3
assert 0 < factors[1] < 0.05

# True traps seen through the wrong doping
mixed, _ = terman(v_planted, c_meas, models[1.1], cox)
d_mixed = float(mixed(models[1.1].phi_f))
assert abs(d_mixed - midgap[1.1] - D_PLANTED / 1.1) < 1e-3 * D_PLANTED

# Saturation and the two failures near inversion. The limits and the density
# at the sweep end hold for Boltzmann statistics and immobile electrons at the
# ac frequency; the electrons are in fact degenerate at the sweep end, and
# Fermi statistics lower the density there and move both limits upwards.
FAR = 58 * phit
c_sat = {1.0: series_c(truth.c_hf(FAR)[0], cox)}
for r, model in models.items():
    c_sat[r] = series_c(model.c_hf(FAR)[0], cox)
assert c_sat[0.9] < c_sat[1.0] < c_sat[1.1]
psi_fail = brentq(lambda s: truth.c_hf(s)[0] - models[1.1].c_hf(FAR)[0],
                  0.5, 1.2)
v_fail = float(truth.gate_voltage(psi_fail, cox))
psi_cap = models[0.9].psi_from_c(truth.c_hf(FAR))[0]
e_cap = models[0.9].energy(psi_cap)
e_last = models[0.9].energy(last_psi[0.9])
d_last = float(apparent[0.9](last_psi[0.9]))
d_high = float(apparent[1.1](models[1.1].psi_at_energy(1.05)))
assert last_psi[0.9] < psi_cap and d_last > 30 * midgap[0.9]
assert d_high < 10 * midgap[1.1]

# Rough sizes of effects outside the model. The accumulation centroid is the
# whole hole distance in a triangular well, not the error of the classical
# model, which already has a mean hole distance of about 2.6 nm at V_LOW.
n_valence = NI * np.exp(GAP / (2 * phit))
fermi_fb = 100 * N_TRUE / n_valence / 2**1.5
fermi_edge = 100 * np.exp(-0.05 / phit) / 2**1.5
E_ACCEPTOR = 0.045                     # eV, rough; degeneracy factor 4
ionised = brentq(lambda f: f * (1 + 4 * N_TRUE * f / n_valence
                 * np.exp(E_ACCEPTOR / phit)) - 1, 0, 1)
field_ox = (V_HIGH - psi_high) / T_OX / 1e6        # MV/cm
BARRIER, M_OX, M_HOLE = 3.1, 0.42, 0.29            # eV, masses (rough)
e_si = field_ox * 1e8                              # V/m
b_fn = 4 * np.sqrt(2 * M_OX * sc.m_e) * (q * BARRIER)**1.5 / (3 * q * sc.hbar)
a_fn = q**3 / (8 * np.pi * sc.h * q * BARRIER * M_OX)
log_j = np.log10(a_fn * e_si**2 / 1e4) - b_fn / e_si / np.log(10)
f_acc = abs(float(truth.charge(psi_low))) / eps_s * 100    # V/m
level_1 = 2.338 * (sc.hbar**2 / (2 * M_HOLE * sc.m_e))**(1/3) * (q*f_acc)**(2/3)
centroid = 2 * level_1 / (3 * q * f_acc) * 1e9             # nm
oxide_equiv = 100 * centroid * K_OX / K_S / (T_OX * 1e7)

print(f"Inputs: N = {N_TRUE:.1e} cm^-3, oxide = {T_OX*1e7:.1f} nm, T = {T:.0f} K")
print(f"Gap = {GAP} eV, ni = {NI:.1e} cm^-3, permittivities {K_S}, {K_OX}")
print(f"Thermal voltage = {phit*1e3:.3f} mV")
print(f"Oxide capacitance = {cox*1e9:.2f} nF/cm^2")
print(f"Debye length (true doping) = {truth.debye*1e7:.3f} nm")
print(f"Flat-band Cs (true doping) = {eps_s/truth.debye*1e9:.1f} nF/cm^2")
for r, m in ((1.0, truth), (1.1, models[1.1]), (0.9, models[0.9])):
    print(f"r = {r}: phiF = {m.phi_f:.4f} V, saturated C = {c_sat[r]*1e9:.2f} nF/cm^2")
print(f"Sweep {V_LOW} to {V_HIGH} V: psi from {psi_low:.4f} to {psi_high:.4f} V")
print("Midgap point followed through the analysis:")
for r, m in models.items():
    cs = m.c_hf(m.phi_f)[0]
    p = truth.psi_from_c(cs)[0]
    v, v_model = truth.gate_voltage(p, cox), m.gate_voltage(m.phi_f, cox)
    print(f" r={r}: Cs = {cs*1e9:.2f}, C = {series_c(cs, cox)*1e9:.2f} nF/cm^2, "
          f"width = {eps_s/cs*1e7:.2f} nm")
    print(f"   psi true {p:.4f} V, assigned {m.phi_f:.4f} V")
    print(f"   V measured {v:.4f} V, V model {v_model:.4f} V, shift {v-v_model:.4f} V")
    print(f"   D = {midgap[r]:.4e}, law {depletion_law(m, m.phi_f, cox):.4e} cm^-2 eV^-1")
print("E-Ev (eV) | D, law for r=1.1 | D, law for r=0.9 (1e11 cm^-2 eV^-1)")
for e in energies:
    parts = []
    for r, m in models.items():
        p = m.psi_at_energy(e)
        law = f"{depletion_law(m, p, cox)/1e11:.3f}" if p > 0.1 else "-"
        parts.append(f"{float(apparent[r](p))/1e11:.3f}, {law}")
    print(f" {e:.2f} | " + " | ".join(parts))
for r, m in models.items():
    print(f"Flat band r={r}: E-Ev = {m.energy(0.0):.4f} eV, "
          f"D = {float(apparent[r](0.0)):.3e} cm^-2 eV^-1")
print(f"Small-error factor: flat band {factors[0]:.4f}, psi=-5kT/q {factors[1]:.4f}")
print(f"r=1.1 at E-Ev = 1.05 eV: D = {d_high:.3e} cm^-2 eV^-1")
print(f"r=1.1: no model solution above V = {v_fail:.3f} V")
print(f"r=0.9: limiting energy E-Ev = {e_cap:.4f} eV")
print(f"r=0.9 at sweep end: E-Ev = {e_last:.4f} eV, D = {d_last:.3e} cm^-2 eV^-1")
print(f"20 nm oxide, r=1.1, midgap: D = {d_thick:.3e} cm^-2 eV^-1")
print(f"Planted {D_PLANTED:.1e}, r=1.1, midgap: seen {d_mixed:.3e} cm^-2 eV^-1")
need = 100 * 1e10 * q / (cox + truth.c_hf(truth.phi_f)[0])
print(f"Doping error giving 1e10 cm^-2 eV^-1 at midgap = {need:.3f} %")
print(f"Correct doping, largest numerical residue = {control:.1e} cm^-2 eV^-1")
print(f"Minority rearrangement: C changes {moving_change[0]:.3f} % at psi=2phiF, "
      f"{moving_change[1]:.3f} % at sweep end")
print(f"Fermi correction to hole density: {fermi_fb:.2f} % at flat band, "
      f"{fermi_edge:.1f} % at E-Ev=0.05 eV")
print(f"Un-ionised acceptors in neutral bulk (rough level {E_ACCEPTOR} eV) = "
      f"{100*(1-ionised):.1f} %")
print(f"Accumulation centroid at {V_LOW} V = {centroid:.2f} nm, "
      f"equal to {oxide_equiv:.1f} % of the oxide")
print(f"Oxide field at sweep end = {field_ox:.2f} MV/cm")
print(f"Fowler-Nordheim current there: log10(J in A/cm^2) = {log_j:.1f}")
print("success")
```

It prints:

```
Inputs: N = 1.0e+17 cm^-3, oxide = 10.0 nm, T = 300 K
Gap = 1.12 eV, ni = 1.0e+10 cm^-3, permittivities 11.7, 3.9
Thermal voltage = 25.852 mV
Oxide capacitance = 345.31 nF/cm^2
Debye length (true doping) = 12.929 nm
Flat-band Cs (true doping) = 801.3 nF/cm^2
r = 1.0: phiF = 0.4167 V, saturated C = 74.02 nF/cm^2
r = 1.1: phiF = 0.4191 V, saturated C = 76.67 nF/cm^2
r = 0.9: phiF = 0.4140 V, saturated C = 71.17 nF/cm^2
Sweep -2.0 to 4.0 V: psi from -0.1595 to 1.0166 V
Midgap point followed through the analysis:
 r=1.1: Cs = 152.35, C = 105.71 nF/cm^2, width = 68.00 nm
   psi true 0.3834 V, assigned 0.4191 V
   V measured 0.6989 V, V model 0.7662 V, shift -0.0673 V
   D = -2.8236e+11, law -2.8238e+11 cm^-2 eV^-1
 r=0.9: Cs = 138.72, C = 98.97 nF/cm^2, width = 74.68 nm
   psi true 0.4571 V, assigned 0.4140 V
   V measured 0.8036 V, V model 0.7258 V, shift 0.0778 V
   D = 3.3567e+11, law 3.3568e+11 cm^-2 eV^-1
E-Ev (eV) | D, law for r=1.1 | D, law for r=0.9 (1e11 cm^-2 eV^-1)
 0.05 | -0.969, - | 1.011, -
 0.20 | -2.385, - | 2.713, -
 0.30 | -3.117, -3.444 | 3.717, 4.069
 0.40 | -3.057, -3.082 | 3.630, 3.650
 0.56 | -2.824, -2.824 | 3.357, 3.357
 0.70 | -2.702, -2.702 | 3.221, 3.219
 0.80 | -2.647, -2.641 | 3.258, 3.151
 0.90 | -2.905, -2.592 | 10.684, 3.097
 0.95 | -4.685, -2.572 | 74.492, 3.074
Flat band r=1.1: E-Ev = 0.1409 eV, D = -1.694e+11 cm^-2 eV^-1
Flat band r=0.9: E-Ev = 0.1460 eV, D = 1.902e+11 cm^-2 eV^-1
Small-error factor: flat band 0.2500, psi=-5kT/q 0.0164
r=1.1 at E-Ev = 1.05 eV: D = -8.383e+12 cm^-2 eV^-1
r=1.1: no model solution above V = 1.419 V
r=0.9: limiting energy E-Ev = 1.0152 eV
r=0.9 at sweep end: E-Ev = 1.0067 eV, D = 7.555e+14 cm^-2 eV^-1
20 nm oxide, r=1.1, midgap: D = -1.844e+11 cm^-2 eV^-1
Planted 1.0e+11, r=1.1, midgap: seen -1.914e+11 cm^-2 eV^-1
Doping error giving 1e10 cm^-2 eV^-1 at midgap = 0.326 %
Correct doping, largest numerical residue = 4.9e+00 cm^-2 eV^-1
Minority rearrangement: C changes 0.022 % at psi=2phiF, 1.679 % at sweep end
Fermi correction to hole density: 0.14 % at flat band, 5.1 % at E-Ev=0.05 eV
Un-ionised acceptors in neutral bulk (rough level 0.045 eV) = 7.6 %
Accumulation centroid at -2.0 V = 2.01 nm, equal to 6.7 % of the oxide
Oxide field at sweep end = 2.98 MV/cm
Fowler-Nordheim current there: log10(J in A/cm^2) = -28.2
success
```
